**Built-in potential and depletion of a p-NiO/n-Ga2O3 junction**

The program tests qV_bi = E_p − ΔE_C − δ_n − δ_p and the two-sided depletion widths for unequal permittivities. Here E_p is the NiO gap, ΔE_C is the conduction-edge offset (positive when NiO is higher), and δ_n and δ_p are the distances of the Fermi level from the majority band edges. It asserts that V_bi agrees with numerical charge-neutrality roots for three offsets at 300 K and 450 K. A finite-volume Poisson solution with mobile carriers tests the depletion charge, potential partition and capacitance, and includes a case with relative permittivities 5 and 20. Further assertions cover interface sheet charge, deep acceptors, degeneracy and the tunnelling exponent. For the example, the output gives V_bi = 2.26 V and zero-bias widths of 231 nm in Ga2O3 and 46 nm in NiO. At −100 V the widths are 1555 nm and 311 nm, and a 400 nm NiO layer is fully depleted at a reverse bias of 167 V.

## Verification by program

```python
"""Built-in potential and depletion of a p-NiO / n-Ga2O3 heterojunction.

Result under test (offsets positive when the NiO edge is higher):
 q Vbi = Eg_p - dEc - delta_n - delta_p = Eg_n - dEv - delta_n - delta_p
 xn^2 = 2 eps_n eps_p NA U / (q ND (eps_n ND + eps_p NA)), xp = ND xn/NA
U = Vbi - V is the total drop, V the forward bias on NiO. Suffix p means
NiO, n means Ga2O3; delta is the distance from the Fermi level to the
majority band edge. Lengths are in cm, densities in cm^-3, energies in eV.
The independent road is charge neutrality and a finite-volume solution of
Poisson's equation with mobile carriers and flat quasi-Fermi levels.
"""
from types import SimpleNamespace as Record
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq

Q = const.e
EPS0 = const.epsilon_0 / 100.0       # F/cm
GAP_P, GAP_N = 3.7, 4.8
OFFSET_C = 1.2
NA, ND = 2e17, 4e16
EPS_P, EPS_N = 11.9, 10.0
MASS_HOLE_P, MASS_EL_N = 1.0, 0.28
MASS_EL_P, MASS_HOLE_N = 1.0, 4.0    # minority bands only
NM = 1e-7                          # one nm in cm


def band_density(mass, temp):
    base = 2*np.pi*mass*const.m_e*const.k*temp/const.h**2
    return 2*base**1.5*1e-6


def junction(temp=300.0, eps_p=EPS_P, eps_n=EPS_N,
             offset_c=OFFSET_C, acceptor_depth=None):
    """Material data; offsets enter only as steps of the band edges."""
    kt = const.k*temp/Q
    nv_p = band_density(MASS_HOLE_P, temp)
    mass_action = np.inf
    if acceptor_depth is not None:
        mass_action = nv_p/4*np.exp(-acceptor_depth/kt)
    nio = Record(ec=offset_c, ev=offset_c-GAP_P, gap=GAP_P,
                 nc=band_density(MASS_EL_P, temp), nv=nv_p,
                 donors=0.0, acceptors=NA, eps=eps_p, k=mass_action)
    gao = Record(ec=0.0, ev=-GAP_N, gap=GAP_N,
                 nc=band_density(MASS_EL_N, temp),
                 nv=band_density(MASS_HOLE_N, temp),
                 donors=ND, acceptors=0.0, eps=eps_n, k=np.inf)
    return Record(p=nio, n=gao, kt=kt)


def vbi_formula(j):
    delta_p = j.kt*np.log(j.p.nv/NA)
    delta_n = j.kt*np.log(j.n.nc/ND)
    return GAP_P - j.p.ec - delta_p - delta_n


def space_charge(psi, mat, kt, hole_level):
    """Net charge density over q and its derivative with potential."""
    el = mat.nc*np.exp((psi-mat.ec)/kt)
    ho = mat.nv*np.exp((mat.ev-psi-hole_level)/kt)
    ratio = ho/mat.k
    ionized = mat.acceptors/(1+ratio)
    rho = ho-el+mat.donors-ionized
    slope = -(ho+el+ionized*ratio/(1+ratio))/kt
    return rho, slope


def neutral_potentials(j, bias=0.0):
    level = -bias
    low = j.p.ev-level
    left = brentq(lambda s: space_charge(s, j.p, j.kt, level)[0],
                  low, low+j.p.gap)
    right = brentq(lambda s: space_charge(s, j.n, j.kt, level)[0],
                   -j.n.gap, 0.0)
    return left, right


def donor_sheet(drop, eps_p=EPS_P, eps_n=EPS_N, sheet=0.0):
    """Depletion result ND*xn, with positive interface density sheet."""
    a = 1/(EPS0*eps_n*ND)
    b = 1/(EPS0*eps_p*NA)
    root = np.sqrt(max(0, 2*(a+b)*drop/Q-a*b*sheet**2))
    return (-b*sheet+root)/(a+b)


def widths(drop, eps_p=EPS_P, eps_n=EPS_N):
    top = 2*EPS0*eps_n*eps_p*NA*drop
    xn = np.sqrt(top/(Q*ND*(eps_n*ND+eps_p*NA)))
    return xn, ND*xn/NA


def solve_poisson(j, bias=0.0, sheet=0.0):
    """Newton solution; the depletion profile is only a starting guess."""
    step = 0.5*NM
    left_n, right_n = 1800, 4000
    x = step*np.arange(-left_n, right_n+1)
    psi_p, psi_n = neutral_potentials(j, bias)
    sheet_n = donor_sheet(psi_n-psi_p, j.p.eps, j.n.eps, sheet)
    xn, xp = sheet_n/ND, (sheet_n+sheet)/NA
    bend_p = Q*NA/(2*EPS0*j.p.eps)*np.maximum(x+xp, 0)**2
    bend_n = Q*ND/(2*EPS0*j.n.eps)*np.maximum(xn-x, 0)**2
    psi = np.where(x < 0, psi_p+bend_p, psi_n-bend_n)
    psi[0], psi[-1] = psi_p, psi_n
    link = np.where(np.arange(left_n+right_n) < left_n,
                    j.p.eps, j.n.eps)/step
    w_p = np.full(left_n+1, step)
    w_n = np.full(right_n+1, step)
    w_p[[0, -1]] *= 0.5
    w_n[[0, -1]] *= 0.5
    for _ in range(500):
        rp, sp = space_charge(psi[:left_n+1], j.p, j.kt, -bias)
        rn, sn = space_charge(psi[left_n:], j.n, j.kt, -bias)
        charge = np.zeros_like(psi)
        slope = np.zeros_like(psi)
        charge[:left_n+1] += w_p*rp
        charge[left_n:] += w_n*rn
        slope[:left_n+1] += w_p*sp
        slope[left_n:] += w_n*sn
        charge[left_n] += sheet
        flux = link*np.diff(psi)
        residual = np.diff(flux)+Q/EPS0*charge[1:-1]
        band = np.zeros((3, len(psi)-2))
        band[0, 1:] = link[1:-1]
        band[1] = -link[1:]-link[:-1]+Q/EPS0*slope[1:-1]
        band[2, :-1] = link[1:-1]
        change = solve_banded((1, 1), band, -residual)
        size = np.max(np.abs(change))
        psi[1:-1] += change*min(1.0, 0.05/max(size, 1e-30))
        if size < 1e-6:
            break
    else:
        raise RuntimeError("Poisson iteration did not converge")
    rn = space_charge(psi[left_n:], j.n, j.kt, -bias)[0]
    return Record(sheet_n=np.sum(w_n*rn), drop=psi_n-psi_p,
                  drop_p=psi[left_n]-psi_p, drop_n=psi_n-psi[left_n])


def close(value, target, rel):
    assert abs(value-target) <= rel*abs(target), (value, target)


# Built-in potential: neutrality roots against the closed result.
for temp in (300.0, 450.0):
    for offset in (0.7, 1.2, 1.7):
        case = junction(temp, offset_c=offset)
        left, right = neutral_potentials(case)
        assert abs(right-left-vbi_formula(case)) < 1e-7

base = junction()
kt = base.kt
vbi = vbi_formula(base)
delta_p = kt*np.log(base.p.nv/NA)
delta_n = kt*np.log(base.n.nc/ND)
offset_v = base.p.ev-base.n.ev
interface_gap = base.n.ec-base.p.ev
assert abs(GAP_N-offset_v-delta_n-delta_p-vbi) < 1e-12

# Bulk barriers from minority densities by mass action.
minority_el = base.p.nc*base.p.nv*np.exp(-GAP_P/kt)/NA
minority_ho = base.n.nc*base.n.nv*np.exp(-GAP_N/kt)/ND
barrier_el = kt*np.log((ND/base.n.nc)/(minority_el/base.p.nc))
barrier_ho = kt*np.log((NA/base.p.nv)/(minority_ho/base.n.nv))
left, right = neutral_potentials(base)
assert abs(barrier_el-(right-left+OFFSET_C)) < 1e-7
assert abs(barrier_ho-(right-left+offset_v)) < 1e-7

# Box charge integrated twice must return the imposed drop.
for drop in (vbi, vbi+100):
    xn, xp = widths(drop)
    xl, xr = np.linspace(-xp, 0, 1001), np.linspace(0, xn, 1001)
    dl = -Q*NA*(xl+xp)
    dr = dl[-1]+Q*ND*xr
    assert abs(dr[-1]) < 1e-10*abs(dl[-1])
    got = -np.trapezoid(dl, xl)/(EPS0*EPS_P) if hasattr(
        np, "trapezoid") else -np.trapz(dl, xl)/(EPS0*EPS_P)
    got += -np.trapezoid(dr, xr)/(EPS0*EPS_N) if hasattr(
        np, "trapezoid") else -np.trapz(dr, xr)/(EPS0*EPS_N)
    close(got, drop, 1e-9)

# Mobile-carrier solution, including strongly unequal permittivities.
equilibrium = solve_poisson(base)
reverse = solve_poisson(base, -100.0)
contrast = junction(eps_p=5.0, eps_n=20.0)
unequal = solve_poisson(contrast)
for case, result in ((base, equilibrium), (base, reverse),
                     (contrast, unequal)):
    xn, xp = widths(result.drop-2*kt, case.p.eps, case.n.eps)
    close(result.sheet_n, ND*xn, 1e-3)
    partition = (result.drop_p-kt)/(result.drop_n-kt)
    close(partition, case.n.eps*ND/(case.p.eps*NA), 5e-3)


def numerical_capacitance(bias):
    plus = solve_poisson(base, bias-0.05).sheet_n
    minus = solve_poisson(base, bias+0.05).sheet_n
    return Q*(plus-minus)/0.1


def capacitance(drop):
    xn, xp = widths(drop)
    return EPS0/(xn/EPS_N+xp/EPS_P)


close(numerical_capacitance(-100), capacitance(vbi+100), 1e-3)
inv_1 = numerical_capacitance(-1)**-2
inv_5 = numerical_capacitance(-5)**-2
intercept = -1+inv_1*4/(inv_5-inv_1)
assert abs(intercept-(vbi-2*kt)) < 5e-3

# Interface charge, including the density giving flat Ga2O3 bands.
sheet = 1e11
charged = solve_poisson(base, sheet=sheet)
close(charged.sheet_n, donor_sheet(vbi-2*kt, sheet=sheet), 1e-3)
flat_sheet = np.sqrt(2*EPS0*EPS_P*NA*(vbi-kt)/Q)
flat = solve_poisson(base, sheet=flat_sheet)
assert abs(flat.drop_n) < 2e-3

# Deep acceptors alter both the built-in potential and the NiO tail.
depth = 0.3
deep = junction(acceptor_depth=depth)
k_acc = deep.p.k
holes = (-k_acc+np.sqrt(k_acc**2+4*k_acc*NA))/2
deep_shift = kt*np.log(NA/holes)
deep_result = solve_poisson(deep)
assert abs(deep_result.drop-(vbi-deep_shift)) < 1e-7
deep_tail = deep_shift+kt*holes/NA
deep_drop = vbi-deep_shift-kt-deep_tail
close(deep_result.sheet_n, donor_sheet(deep_drop), 1e-3)


def degeneracy_shift(density, states):
    target = density/states

    def excess(eta):
        integral = quad(lambda u: 2*u*u/(1+np.exp(u*u-eta)),
                        0, 8, epsabs=1e-13, epsrel=1e-11)[0]
        return 2/np.sqrt(np.pi)*integral/target-1

    eta = brentq(excess, np.log(target)-1, np.log(target)+1)
    shift = kt*(eta-np.log(target))
    close(shift, kt*target/np.sqrt(8), 0.01)
    return shift


fermi_shift = degeneracy_shift(NA, base.p.nv)
fermi_shift += degeneracy_shift(ND, base.n.nc)

# NiO layer depletion and one-band tunnelling at the reverse bias.
thickness = 400*NM
full_drop = brentq(lambda u: widths(u)[1]-thickness, 1, 2000)
full_formula = Q*NA*thickness**2/(2*EPS0*EPS_P)
full_formula *= 1+EPS_P*NA/(EPS_N*ND)
close(full_drop, full_formula, 1e-9)
xn_rev, xp_rev = widths(vbi+100)
field_rev = Q*ND*xn_rev/(EPS0*EPS_N)
mass = MASS_EL_N*const.m_e
prefactor = np.sqrt(2*mass*Q)/const.hbar
wkb = 4*prefactor*interface_gap**1.5/(3*field_rev*100)
curve = Q*ND/(2*EPS0*EPS_N)


def barrier(x):
    return interface_gap-field_rev*x+curve*x*x


turn = brentq(barrier, 0, xn_rev)
wkb_curved = 2*prefactor*0.01*quad(
    lambda x: np.sqrt(max(barrier(x), 0)), 0, turn)[0]
close(wkb, wkb_curved, 0.02)

xn0, xp0 = widths(vbi)


def percent(new_sheet):
    return 100*(new_sheet/(ND*xn0)-1)


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}")


show("Temperature", 300.0, "K")
show("Thermal voltage kT/q", kt, "V")
show("Gap NiO", GAP_P, "eV")
show("Gap Ga2O3", GAP_N, "eV")
show("Conduction offset", OFFSET_C, "eV")
show("Valence offset", offset_v, "eV")
show("Interface gap", interface_gap, "eV")
print(f"Relative permittivity NiO, Ga2O3: {EPS_P}, {EPS_N}")
print(f"Acceptors, donors: {NA:.2e}, {ND:.2e} cm^-3")
print(f"Masses NiO hole, Ga2O3 electron: {MASS_HOLE_P}, {MASS_EL_N} m_e")
print(f"Nv NiO, Nc Ga2O3: {base.p.nv:.3e}, {base.n.nc:.3e} cm^-3")
print(f"delta_p, delta_n: {delta_p:.4f}, {delta_n:.4f} eV")
show("Built-in potential", vbi, "V")
show("Electron bulk barrier", barrier_el, "eV")
show("Hole bulk barrier", barrier_ho, "eV")
for bias in (0, -100):
    drop = vbi-bias
    xn, xp = widths(drop)
    vn = Q*ND*xn**2/(2*EPS0*EPS_N)
    vp = Q*NA*xp**2/(2*EPS0*EPS_P)
    fn = Q*ND*xn/(EPS0*EPS_N)*1e-6
    fp = Q*NA*xp/(EPS0*EPS_P)*1e-6
    print(f"Bias {bias} V: xn, xp = {xn/NM:.1f}, {xp/NM:.1f} nm")
    print(f"Bias {bias} V: Vn, Vp = {vn:.4f}, {vp:.4f} V")
    print(f"Bias {bias} V: Fn, Fp = {fn:.4f}, {fp:.4f} MV/cm")
    print(f"Bias {bias} V: C = {capacitance(drop)*1e9:.3f} nF/cm^2")
show("Donor charge density per area, zero bias", ND*xn0, "cm^-2")
show("Numerical 1/C^2 intercept", intercept, "V")
show("Formula Vbi-2kT/q", vbi-2*kt, "V")
show("Carrier-tail change of donor charge",
     percent(equilibrium.sheet_n), "%")
show("NiO layer thickness", thickness/NM, "nm")
show("Reverse bias fully depleting NiO", full_drop-vbi, "V")
show("Degeneracy raises Vbi by", fermi_shift*1000, "mV")
show("Assumed deep acceptor depth", depth, "eV")
show("Free holes with deep acceptors", holes, "cm^-3")
show("Deep acceptors lower Vbi by", deep_shift, "V")
show("Deep-acceptor donor-charge change, with tails",
     percent(deep_result.sheet_n), "%")
show("Test positive interface density", sheet, "cm^-2")
show("Its xn change, depletion formula",
     percent(donor_sheet(vbi, sheet=sheet)), "%")
show("Interface density flattening Ga2O3 bands", flat_sheet, "cm^-2")
show("Other-axis Ga2O3 relative permittivity", 12.4, "(none)")
show("Its xn change", 100*(widths(vbi, eps_n=12.4)[0]/xn0-1), "%")
show("Test increase of both offsets", 0.5, "eV")
show("Its xn change", 100*(widths(vbi-0.5)[0]/xn0-1), "%")
hot = vbi_formula(junction(450.0))
show("Vbi at 450 K, fixed gaps and offsets", hot, "V")
show("Its xn change", 100*(widths(hot)[0]/xn0-1), "%")
show("WKB exponent at -100 V", wkb, "(none)")
show("Rough Ga2O3 breakdown field", 8.0, "MV/cm")
show("Fraction of that field at -100 V", field_rev/8e6, "(none)")
print("PASS")
```

Printed output:

```
Temperature: 300 K
Thermal voltage kT/q: 0.02585 V
Gap NiO: 3.7 eV
Gap Ga2O3: 4.8 eV
Conduction offset: 1.2 eV
Valence offset: 2.3 eV
Interface gap: 2.5 eV
Relative permittivity NiO, Ga2O3: 11.9, 10.0
Acceptors, donors: 2.00e+17, 4.00e+16 cm^-3
Masses NiO hole, Ga2O3 electron: 1.0, 0.28 m_e
Nv NiO, Nc Ga2O3: 2.509e+19, 3.718e+18 cm^-3
delta_p, delta_n: 0.1249, 0.1172 eV
Built-in potential: 2.258 V
Electron bulk barrier: 3.458 eV
Hole bulk barrier: 4.558 eV
Bias 0 V: xn, xp = 231.1, 46.2 nm
Bias 0 V: Vn, Vp = 1.9330, 0.3249 V
Bias 0 V: Fn, Fp = 0.1673, 0.1406 MV/cm
Bias 0 V: C = 32.799 nF/cm^2
Bias -100 V: xn, xp = 1555.3, 311.1 nm
Bias -100 V: Vn, Vp = 87.5445, 14.7134 V
Bias -100 V: Fn, Fp = 1.1257, 0.9460 MV/cm
Bias -100 V: C = 4.874 nF/cm^2
Donor charge density per area, zero bias: 9.245e+11 cm^-2
Numerical 1/C^2 intercept: 2.206 V
Formula Vbi-2kT/q: 2.206 V
Carrier-tail change of donor charge: -1.151 %
NiO layer thickness: 400 nm
Reverse bias fully depleting NiO: 166.8 V
Degeneracy raises Vbi by: 0.1712 mV
Assumed deep acceptor depth: 0.3 eV
Free holes with deep acceptors: 3.355e+15 cm^-3
Deep acceptors lower Vbi by: 0.1057 V
Deep-acceptor donor-charge change, with tails: -5.409 %
Test positive interface density: 1e+11 cm^-2
Its xn change, depletion formula: -1.629 %
Interface density flattening Ga2O3 bands: 2.423e+12 cm^-2
Other-axis Ga2O3 relative permittivity: 12.4 (none)
Its xn change: 9.481 %
Test increase of both offsets: 0.5 eV
Its xn change: -11.76 %
Vbi at 450 K, fixed gaps and offsets: 2.09 V
Its xn change: -3.797 %
WKB exponent at -100 V: 126.9 (none)
Rough Ga2O3 breakdown field: 8 MV/cm
Fraction of that field at -100 V: 0.1407 (none)
PASS
```
